Why isothermal infiltration leaves voids behind closing pore mouths

**Question.** A porous preform is held at uniform temperature in a reactive gas, and solid grows on its pore walls. Why does the process seal pores that are not yet full, and what part is played by the fall of diffusivity in the narrowing mouths?

**Answer.**

**The mechanism**

Precursor enters at the mouth and is consumed on the walls as it diffuses inward. Its concentration therefore falls with depth, and so does the growth rate. The mouth fills first, and whatever is still open behind it is sealed off. This happens even if the concentration profile never changes, so the gradient alone is enough to trap a void.

Narrowing then alters the profile. A narrower pore has a smaller cross-section for diffusion. If molecules hit the walls more often than each other, the diffusivity falls as well. The wall area that consumes precursor also shrinks, which helps the interior, but more slowly than the supply route does. The interior is starved further.

The mouth itself does not speed up. It sees the outer gas, whose concentration is fixed, and its radius falls at a constant rate. What accelerates is its closure relative to the interior, because the interior slows down. It remains to find how much void each of these causes leaves.

**The model**

Take a straight, slender cylindrical pore through a plate, open at both faces, with initial radius r₀ and half-length L. Depth z runs from one mouth to the mid-plane, where symmetry forbids a flux. The precursor is dilute, with concentration C, equal to C₀ at the mouth. The surface reaction is first order with velocity k, and each mole of precursor adds a solid volume Ω. Diffusion is fast compared with growth, so the gas is in a steady state at each instant. What diffuses into a slice must react on its wall:

∂z(πr²D ∂zC) = 2πr k C,  ∂t r = −ΩkC.

In a narrow pore the diffusivity D follows from free flights between walls. Molecules leave the walls diffusely, so those crossing a section carry the density n of the place where they last left the wall. Let θ be the angle between velocity and axis, and s the distance back to the wall projected on the section. The last wall contact lies at z − s cosθ/sinθ, where the density is n − n′s cosθ/sinθ. Diffuse emission makes the velocities in the gas isotropic, and with mean speed v̄ the total flow is

−(v̄n′/4π) ∫dA ∫dα s ∫₀^π cos²θ dθ,

since the term with constant n cancels between the two directions. Here α is the azimuth, and the last integral is π/2. For a fixed azimuth, cut the disc into parallel chords at offset b, of length ℓ = 2√(r² − b²). Along one chord ∫s ds = ℓ²/2 = 2(r² − b²). Integration over b from −r to r gives 8r³/3, and over azimuth 16πr³/3. The flow is −(2π/3)r³v̄n′. Division by the area πr² gives the Knudsen diffusivity

D = (2/3) r v̄.

Now set x = z/L, u = r/r₀, c = C/C₀ and τ = tΩkC₀/r₀. With D₀ the initial diffusivity, the equations become

∂x(u^m ∂x c) = φ² u c,  ∂τ u = −c,
c(0) = 1,  ∂x c(1) = 0,  φ² = 2kL²/(r₀D₀).

The initial Thiele modulus φ compares consumption with supply. Two powers of u come from the cross-section. Knudsen diffusion adds a third, so m = 3; a diffusivity held fixed gives m = 2. The artificial choice m = 0 removes all throttling and serves as a control.

For a small sticking probability S, the wall collision rate Cv̄/4 gives k = Sv̄/4. With D₀ = (2/3)r₀v̄,

φ² = 3kL²/(r₀²v̄) = (3/4) S (L/r₀)².

At the mouth c = 1, so u(0) = 1 − τ. Call this opening w. It falls from 1 to 0 and can replace time, with ∂u/∂w = c. Closure occurs at t = r₀/(ΩkC₀), whatever happens inside.

**Why a void must remain**

Integrating the balance from x to the mid-plane gives

u^m ∂x c = −φ² ∫ₓ¹ u c dx′.

Start at the mid-plane with a positive c and integrate outward: the right side is negative, so c rises toward the mouth and stays positive. Scaling the solution to c(0) = 1 preserves this. Thus c falls inward at every instant. Since u loses c per unit τ, u rises inward, and at closure every interior point is still open.

At the start u = 1, and the equation c″ = φ²c with the two boundary conditions gives

c = cosh[φ(1 − x)]/cosh φ.

**Why starvation grows**

Let q = −c′/c, where a prime means ∂x; q measures how steeply the growth rate falls with depth. From c′ = −qc follows c″ = (q² − q′)c. The balance, divided by u^m, reads c″ + m(u′/u)c′ = φ²u^(1−m)c, hence

q′ = q² − m(u′/u)q − φ²u^(1−m).

Let h = c/u, the relative narrowing rate. It falls inward, because c falls and u rises. From ∂τ ln u = −h we get ∂τ(u′/u) = −h′ and ∂τ u^(1−m) = (m − 1)h u^(1−m). With v = ∂τ q, the time derivative of the equation for q is

v′ = (2q − mu′/u)v + m h′q − (m − 1)φ²h u^(1−m).

For m ≥ 1 the last two terms are not positive; call their sum −B, with B ≥ 0. At the mid-plane q = 0 at all times, so v(1) = 0. Write a = 2q − mu′/u and E(x) = exp(∫ₓ¹ a dx′), so that E′ = −aE. Then (vE)′ = −BE, and integration from x to 1 gives

v(x)E(x) = ∫ₓ¹ B E dx′ ≥ 0.

So q never decreases with time. The growth ratio of a deeper point x₂ to a shallower point x₁ is exp(−∫q dx) between them, and it falls as the pore narrows. This is the precise sense in which mouth closure accelerates. It holds for fixed diffusivity too: falling diffusivity strengthens the feedback but is not needed for it.

Since c never exceeds its initial value at the same depth, the final radius obeys

u_final(x) ≥ 1 − cosh[φ(1 − x)]/cosh φ.

The right side is the void of a frozen profile. For large φ the initial profile is close to e^(−φx), and the trapped fraction of the pore volume is at least about

∫₀¹(1 − e^(−φx))² dx ≈ 1 − 2/φ + 1/(2φ) = 1 − 3/(2φ).

A pore with strong initial depletion remains mostly empty, with or without feedback. Relative to the void of a frozen profile, the feedback matters most in the opposite regime, where the first coating is nearly uniform.

**Small φ: what each cause leaves**

While the pore is still nearly uniform, put u = w in the balance and c ≈ 1 on its right side. Then w^m c″ = φ²w. Two integrations with the boundary conditions give

c ≈ 1 − φ²w^(1−m)g,  g = x − x²/2.

Since u = 1 − ∫c dw′ from w to 1,

u ≈ w + φ²g ∫_w^1 w′^(1−m) dw′.

The integral separates the cases:

frozen profile: u ≈ w + φ²g(1 − w)
no throttling, m = 0: u ≈ w + φ²g(1 − w²)/2
fixed diffusivity, m = 2: u ≈ w + φ²g ln(1/w)
Knudsen, m = 3: u ≈ w + φ²g(1/w − 1).

The first two can be followed to w = 0. Because

∫₀¹g² dx = 1/3 − 1/4 + 1/20 = 2/15,

a frozen profile leaves a void fraction (2/15)φ⁴, and the control a quarter of that, φ⁴/30. The control leaves less because its shrinking wall area consumes less while its supply route stays open.

The last two expressions diverge as the mouth closes, so the expansion fails first. For fixed diffusivity this happens at an opening of order φ², up to a logarithm. For Knudsen diffusion it happens much earlier, when φ²/w is comparable with w, that is at w ~ φ.

**The Knudsen case to closure**

Square the Knudsen expansion and keep the first correction:

u² ≈ w² + 2φ²g(1 − w).

The interior has more open area than the mouth, and for φ ≪ w ≪ 1 the excess has settled at 2φ²g. This suggests trying

u² = w² + φ²(2x − x²)

for the rest of the process. Differentiation with respect to w gives c = w/u. Differentiation with respect to x gives uu′ = φ²(1 − x). Therefore

u³c′ = u³(−wu′/u²) = −w uu′ = −φ²w(1 − x),
(u³c′)′ = φ²w = φ²uc.

The balance is satisfied, as are c(0) = 1 and c′(1) = 0. The expression is thus an exact solution of the model for a pore that starts slightly wider inside than at its mouths, with u² = 1 + φ²(2x − x²). For an initially uniform pore it is the leading-order description once w ≪ 1, because the two agree in the range φ ≪ w ≪ 1.

The solution also shows how the void survives. The volume deposited per unit depth is proportional to uc, which here equals w at every depth. The interior has a longer perimeter but a lower concentration, and the two compensate. Every section loses the same area per unit time, so the excess area built up earlier is never filled. When the mouth reaches zero, that excess is the void:

u_final = φ√(2x − x²),
trapped fraction F = φ² ∫₀¹(2x − x²) dx = (2/3)φ².

At the mid-plane the void radius is φr₀, and the growth rate there relative to the mouth is

c(1) = w/√(w² + φ²).

It drops to 1/√2 when w = φ. The feedback has changed the power law from φ⁴ to φ². Direct numerical integration of uniform pores at φ = 0.01 and 0.02, extrapolated to φ = 0, gives F/φ² = 0.6667, in agreement with 2/3. For fixed diffusivity the same two moduli give a local exponent of 3.57. This is not a power law of its own. Cutting off the logarithm at w ~ φ² gives F ≈ (2/15)φ⁴ ln²(1/φ²) for very small φ, so the local exponent creeps toward 4 as φ falls: it is 3.71 between φ = 0.001 and 0.002. Fixed diffusivity multiplies the frozen law by a squared logarithm; only the Knudsen fall of D changes the power.

**A price in time**

Slower chemistry makes the coating more even, but it also lengthens the run. Multiply the small-φ void fraction by the closure time:

F t_close = (2/3)·[3kL²/(r₀²v̄)]·[r₀/(ΩkC₀)] = 2L²/(r₀v̄ΩC₀).

The reaction velocity cancels. With geometry, outer concentration and v̄ held fixed, halving the void by lowering k costs twice the time. A frozen profile, with F ∝ k², would promise a quarter of the void for the same delay.

**Numbers for a silicon carbide preform**

Take silicon carbide grown from methyltrichlorosilane in hydrogen at 1273 K, with 40 Torr total and 5 Torr precursor pressure. The pore radius is 5 µm, the plate is 3 mm thick, so L = 1.5 mm, and the mouth wall grows at 0.1 µm/h. These are rough typical values for infiltration inside fibre bundles.

The ideal-gas law gives C₀ = 0.0630 mol/m³. The molar mass 149.5 g/mol gives v̄ = √(8RT/πM) = 424.6 m/s. The growth rate is 2.78×10⁻¹¹ m/s, and Ω = 12.5 cm³/mol, so

k = 2.78×10⁻¹¹/(1.25×10⁻⁵ × 0.0630) = 3.53×10⁻⁵ m/s,
D₀ = (2/3)(5×10⁻⁶)(424.6) = 1.415×10⁻³ m²/s,
φ² = 2(3.53×10⁻⁵)(1.5×10⁻³)²/[(5×10⁻⁶)(1.415×10⁻³)] = 0.0224.

Thus φ = 0.150. The effective sticking probability is only 3.3×10⁻⁷, but the pore is 300 radii deep to its mid-plane. The mouth closes after 5 µm/(0.1 µm/h) = 50 h.

At the start the centre grows at 98.9 % of the mouth rate, which looks almost uniform. The ratio falls to 0.957 at half opening, 0.795 at w = 0.2, 0.545 at w = 0.1 and 0.306 at w = 0.05. The formula w/√(w² + φ²) gives 0.555 at w = 0.1. Most of the starvation comes late, once the opening is comparable with φ.

The full integration leaves 1.33 % of the initial pore volume as void, with a radius of 0.705 µm at the centre. The leading-order law gives 1.50 % and 0.75 µm; the differences are corrections for finite φ. At the same φ and initial diffusivity, the other cases are:

fixed diffusivity: 0.138 %
frozen profile: 0.0066 %
no throttling: 0.0017 %.

The falling diffusivity therefore multiplies the void by 9.7 relative to fixed diffusivity, and the whole feedback multiplies it by about 200 relative to a frozen profile. The gradient makes a void unavoidable; the throttling sets its size here.

At half the reaction velocity the run takes 100 h and leaves 0.69 %. The void falls by a factor of 1.93, close to the predicted 2.

**What the model leaves out**

Collisions between gas molecules add resistance. A hard-sphere estimate with a pair diameter of 0.40 nm gives a molecular diffusivity of 71 cm²/s, against 14 cm²/s for the initial Knudsen value. A Lennard-Jones estimate gives about 78 cm²/s, which lowers the void below by less than 0.01 percentage points. Adding the two resistances raises the void to 1.40 %. The change is small because the Knudsen resistance dominates increasingly as the pore narrows.

The reaction also releases hydrogen chloride, which can slow deposition. As an illustration, let the rate be divided by 1 + (1 − c), so that it is halved where the precursor is fully consumed. The void then becomes 2.1 %, which makes this the largest of the effects sized here. The flow of products out of the pore opposes the supply. For the initial pore, viscous outflow reduces the precursor flux at a given concentration gradient by at most a few per cent. Collisions with the outgoing hydrogen chloride matter more. Three of its molecules leave for each precursor molecule that enters, and the precursor makes up 1/8 of the gas, so these collisions add a resistance (3/8)/D′, where D′ is the diffusivity of the precursor in hydrogen chloride. The larger reduced mass alone makes D′ about 3.8 times smaller than in hydrogen, or 19 cm²/s. Set against the resistance 1/14 + 1/71 s/cm² already counted, this cuts the initial flux at a given concentration gradient by nearly a fifth. A Lennard-Jones estimate, which includes the stronger attraction between precursor and hydrogen chloride, gives D′ near 15 cm²/s and a cut of about 23 %. The pore's total uptake hardly changes, because the slow surface reaction sets it; the gradient steepens instead. The share of this resistance falls as the pore narrows and the Knudsen resistance grows, so the void rises only from 1.40 % to about 1.5 %.

The example also treats methyltrichlorosilane as the only growth species. At this temperature it can decompose in the hot gas before it reaches a wall, and its fragments may carry part of the growth. The values of k and of the sticking probability are therefore effective ones. If a scarcer fragment of similar diffusivity, supplied only from outside, gave the same growth rate, its k would have to be larger, and so would φ and the void.

Uniform temperature is a sensitive condition. With a rough activation energy of 190 kJ/mol, 2 K changes the reaction velocity by 2.8 %. If the temperature varies linearly with depth and the mouth rate is held fixed, a centre 2 K cooler raises the void to 1.62 %, and one 2 K hotter lowers it to 1.08 %. Heating the interior thus works against the gradient that starts the trapping.

Two other approximations are mild. Diffusion across the half-length initially takes 1.6 ms, against a run of 50 h. Growth on the outer face lengthens the pore by one initial radius, or 0.33 % of L. The continuum picture of the mouth ends when its opening approaches molecular size, but by then the interior has almost stopped growing.

**Beside a real preform**

Isothermal infiltration of such composites commonly takes days to weeks and leaves porosity of roughly ten per cent of the composite volume. The 1.3 % found here is a fraction of one pore's initial volume, so the two figures are not directly comparable. A real preform is a network of fine pores within bundles and wide gaps between them, and a fine pore can seal the route to a wider one. The single-pore model does not size that effect. It does show the sensitivity to pore radius: at fixed k and L, the leading law F ∝ 1/r₀² turns 1.5 % into 6 % when the radius is halved; the full model gives a smaller rise, from 1.33 % to 4.7 %. As a design rule, F ≈ (2/3)φ² applies to straight, initially uniform pores with Knudsen diffusion, first-order growth, uniform temperature and φ well below 1. It overestimates the void by about 12 % at φ = 0.15 and by about a quarter at φ = 0.3. Most values for this example are collected in the numerical output. Its figure for collisional outflow uses the diffusivity in hydrogen throughout, and so understates the drag of hydrogen chloride.

Table of computed values

```
Knudsen factor D/(r v) from chord integral: 0.66667
constant A, extrapolated: 0.6667
constant A, matched limiting problem: 0.6667
exponent of phi, Knudsen, phi 0.01-0.02: 1.989
exponent of phi, fixed D, phi 0.01-0.02: 3.573
temperature: 1273 K
total pressure: 40 Torr
MTS pressure: 5 Torr
initial pore radius: 5.0 um
pore half-length: 1.50 mm
growth rate at mouth: 0.10 um/h
SiC molar volume: 12.5 cm3/mol
MTS molar mass: 149.5 g/mol
MTS concentration outside: 0.0630 mol/m3
MTS mean speed: 424.6 m/s
surface reaction velocity k: 3.528e-05 m/s
sticking probability: 3.324e-07
initial Knudsen diffusivity: 14.15 cm2/s
initial Thiele modulus phi0: 0.1498
mouth closure time: 50.0 h
centre/mouth growth ratio at mouth opening 1.00: 0.9889
centre/mouth growth ratio at mouth opening 0.50: 0.9573
centre/mouth growth ratio at mouth opening 0.20: 0.7954
centre/mouth growth ratio at mouth opening 0.10: 0.5445
centre/mouth growth ratio at mouth opening 0.05: 0.3060
trapped void, Knudsen: 1.3339 % of pore volume
trapped void, small-phi law: 1.4958 %
trapped void, fixed D: 0.1382 %
trapped void, frozen profile: 0.00659 %
trapped void, no throttling: 0.00168 %
void ratio Knudsen/fixed D: 9.65
void ratio Knudsen/frozen: 202.4
final void radius at centre: 0.705 um
trapped void at half the rate: 0.6900 %
closure time at half the rate: 100.0 h
void ratio full/half rate: 1.933
molecular diffusivity, hard spheres: 71.1 cm2/s
Knudsen/molecular diffusivity at start: 0.199
trapped void with gas collisions: 1.3981 %
trapped void, inhibition factor 1: 2.1093 %
activation energy: 190 kJ/mol
rate change for 2 K: 2.82 %
trapped void, centre 2 K cooler: 1.6188 %
trapped void, centre 2 K hotter: 1.0760 %
supply lost to viscous outflow: 3.8 %
supply lost to collisional outflow: 4.2 %
outer coating/half-length: 0.33 %
initial diffusion time: 1.59 ms
```
